\section*{Question}

\textbf{Where do the 1651 magnetic space groups come from, and why do some of them have two names?}

I am trying to assign a magnetic space group to MnO. I take the rock-salt structure with type-II antiferromagnetic order, that is, collinear Mn moments with the propagation vector $\mathbf k=(\frac12,\frac12,\frac12)$ at the L point of the fcc zone. The pattern repeats in a cube of twice the chemical edge, so I expected a cubic black-white lattice, but I cannot make one fit.

How are the 22 black-white lattices and the 1651 Shubnikov groups counted? How can the Opechowski--Guccione (OG) symbol $R_R\bar3m'$ and the Belov--Neronova--Smirnova (BNS) symbol $R_I\bar3c$ denote one group when they name different space groups? And which group do I get for MnO?

\section*{Answer}

All three questions reduce to finding the homomorphisms of a space group into $\{+1,-1\}$. The problems below construct them, first on the lattice and then on the whole group.

\textbf{Conventions.} Space is three-dimensional. The operation $(R|\mathbf t)$ maps $\mathbf r$ to $R\mathbf r+\mathbf t$, so that
\begin{equation}
(R|\mathbf t)(S|\mathbf u)=(RS|\mathbf t+R\mathbf u).
\label{eq:product}
\end{equation}
A space group $F$ has a translation lattice $T$ and a point group $P\cong F/T$. Time reversal $1'$ reverses every classical magnetic moment, commutes with the spatial operations and squares to the identity. An operation combined with $1'$ is called primed. Reciprocal bases carry no factor $2\pi$, so $\mathbf e_i^*\cdot\mathbf e_j=\delta_{ij}$, and $T^*$ is the reciprocal lattice of $T$.

Two groups are of the same type if an orientation-preserving affine map conjugates one into the other, taking primed operations to primed ones. The 230 space-group types and the 14 Bravais types are taken as known. A Bravais type is written with its family (a, m, o, t, h, c for triclinic, monoclinic, orthorhombic, tetragonal, hexagonal, cubic) followed by its centring.

\subsection*{Problem 1. Where can time reversal stand?}

A Shubnikov group $M$ is a group of primed and unprimed operations that becomes a space group $F$ when the primes are erased. Find all $M$ for a given $F$.

\textbf{Solution.} Erasing the primes is a homomorphism of $M$ onto $F$, and its kernel is either $\{1,1'\}$ or $\{1\}$. In the first case each operation occurs both with and without a prime, and $M=F\times\{1,1'\}$. This is a grey group, or type II. It contains $1'$ itself, so a moment density invariant under it vanishes.

In the second case each $g\in F$ occurs once. Put $\chi(g)=+1$ if it is unprimed and $\chi(g)=-1$ if it is primed. Two primes cancel, so
\begin{equation}
\chi(g_1g_2)=\chi(g_1)\chi(g_2).
\label{eq:character}
\end{equation}
Conversely, each such sign character defines a group. The trivial character gives $M=F$, called type I. Any other has a kernel $D$ of index 2 and gives the black-white group
\begin{equation}
M=D\cup(F\setminus D)\,1'.
\label{eq:bw}
\end{equation}
A subgroup of index 2 is normal and is therefore the kernel of a sign character. Black-white groups thus correspond one to one to pairs $(F,D)$ with $[F:D]=2$.

\subsection*{Problem 2. Hermann's alternative}

Show that $D$ keeps either all translations of $F$ or its whole point group.

\textbf{Solution.} Let $T_D=T\cap D$ be the lattice of $D$ and $P_D$ its point group. The product $Z=DT$ is a group because $T$ is normal in $F$. It has the translations of $F$ and the point group of $D$, and it is the intermediate group of Hermann's theorem. Counting cosets along $F\supseteq Z\supseteq D$ gives
\begin{equation}
[F:D]=[F:Z]\,[Z:D]=[P:P_D]\,[T:T_D].
\end{equation}
The left side is the prime number 2, so one factor is 2 and the other is 1.
\begin{itemize}
\item If $T_D=T$, the subgroup is \emph{translationengleich}. No pure translation is primed, and half of the point group is. This is type III.
\item If $P_D=P$, the subgroup is \emph{klassengleich}. Half of the translations are primed and are called anti-translations. This is type IV.
\end{itemize}

\subsection*{Problem 3. The seven sublattices}

Find the sublattices of index 2 in $T$, and the condition under which one of them can belong to a type IV group with point group $P$.

\textbf{Solution.} Call a lattice vector white if $\chi=+1$ and black if $\chi=-1$. A character of $T$ is fixed by its values $(-1)^{n_i}$ on a primitive basis $\mathbf e_1,\mathbf e_2,\mathbf e_3$, so it has the form
\begin{equation}
\chi_{\mathbf k}(\mathbf t)=e^{2\pi i\,\mathbf k\cdot\mathbf t},\qquad
\mathbf k=\tfrac12\sum_{i=1}^3 n_i\mathbf e_i^*,\qquad n_i\in\{0,1\}.
\label{eq:k}
\end{equation}
Dropping $\mathbf k=0$ leaves $2^3-1=7$ colourings. They are labelled by the halves of reciprocal lattice vectors that are not in $T^*$, taken modulo $T^*$, and $T_D$ is the set of white vectors.

Number the basis so that $\mathbf e_1$ is black, and replace any other black $\mathbf e_j$ by $\mathbf e_j+\mathbf e_1$. The new basis is black, white, white. Hence $T_D$ has the basis $2\mathbf e_1,\mathbf e_2,\mathbf e_3$, and its primitive cell has twice the volume.

For $g=(R|\boldsymbol\tau)$, equation \eqref{eq:product} gives $g(1|\mathbf t)g^{-1}=(1|R\mathbf t)$. By \eqref{eq:character}, $\mathbf t$ and $R\mathbf t$ then have the same colour. Since $R$ is orthogonal, this reads
\begin{equation}
R\mathbf k-\mathbf k\in T^*\qquad\text{for all }R\in P.
\label{eq:inv}
\end{equation}
The inversion $\bar1$ satisfies this for all seven vectors, because $2\mathbf k\in T^*$.

\subsection*{Problem 4. The black-white Bravais types}

The holohedry of a coloured lattice is the group of orthogonal maps that preserve $T$ and its colours. Two coloured lattices are of the same type if a linear map carries the lattice, colours and holohedry of one into those of the other. Count the types.

\textbf{Solution.} Let $\mathbf a,\mathbf b,\mathbf c$ be the conventional axes, with primitive rhombohedral axes for hR. A holohedry contains $\bar1$ and the rotations that define its system: 2 along $\mathbf b$ (monoclinic), 222 (orthorhombic), 4 along $\mathbf c$ (tetragonal), 3 (hR and hP) or 23 (cubic). First impose these rotations.
\begin{itemize}
\item \emph{aP, mP, oP.} The rotations change at most the signs of the axes. All 7 colourings survive.
\item \emph{mC, oC.} The rotations fix or exchange the primitive vectors $\frac12(\mathbf a\pm\mathbf b)$ up to sign, and the axis along $\mathbf b$ exchanges them. They share a colour and that of $\mathbf c$ is free, so 3 survive.
\item \emph{tP.} The fourfold axis requires $\chi(\mathbf a)=\chi(\mathbf b)$, so 3 survive.
\item \emph{hP.} The threefold axis sends $\mathbf a\to\mathbf b\to-\mathbf a-\mathbf b$. Then $\chi(\mathbf a)=\chi(\mathbf b)=\chi(\mathbf a)\chi(\mathbf b)=+1$, and $\mathbf c$ is black: 1 survives.
\item \emph{hR, cP.} The threefold axis permutes the primitive vectors, so all three are black: 1 survives.
\item \emph{oI, tI, cI.} The rotations carry the half body diagonals into one another up to sign. Three of them form a primitive basis, so all are black: 1 survives.
\end{itemize}
For the face-centred lattices take $\mathbf f_1=\frac12(\mathbf b+\mathbf c)$, $\mathbf f_2=\frac12(\mathbf c+\mathbf a)$ and $\mathbf f_3=\frac12(\mathbf a+\mathbf b)$. The twofold axis along $\mathbf a$ sends them to $-\mathbf f_1$, $\mathbf f_3-\mathbf f_1$ and $\mathbf f_2-\mathbf f_1$. It therefore requires
\begin{equation}
\chi(\mathbf f_1)\chi(\mathbf f_2)\chi(\mathbf f_3)=+1,
\label{eq:face}
\end{equation}
and the other two axes give the same condition. For oF this leaves the 3 colourings with two black vectors. For cF the threefold axis also makes the three colours equal, so all are white and no colouring survives.

Each survivor is invariant under the full holohedry of its Bravais type. Up to the orthorhombic system that holohedry is generated by $\bar1$ and the rotations used. For tP its operations fix or exchange $\mathbf a$ and $\mathbf b$ up to sign. In the remaining cases the rotations used form a normal subgroup of the holohedry, which must then map their single solution to itself.

Next identify the survivors that differ by a choice of axes.
\begin{itemize}
\item For aP, Problem 3 brings all seven to one form.
\item For mP the basis of the $ac$ plane is free. The classes are: black vectors in that plane with $\mathbf b$ white, a white plane with $\mathbf b$ black, and black in both.
\item For mC the change $\mathbf a\to\mathbf a+2\mathbf c$ adds $\mathbf c$ to the centring vector and merges the two colourings with $\mathbf c$ black. The third has a white $ac$ plane and stays distinct.
\item For oP, permuting the axes leaves the number of black axes, 1, 2 or 3, as the invariant. For oF it merges all three colourings.
\item For oC and tP the centring or the fourfold axis distinguishes $\mathbf c$ from the $ab$ plane, so the three colourings stay distinct.
\end{itemize}
The table gives one $\mathbf k$ for each class, in the basis $\mathbf a^*,\mathbf b^*,\mathbf c^*$, and the Bravais type of its white vectors.

\begin{center}
\begin{tabular}{lcllc}
$T$ & survivors & representative $\mathbf k$ & $T_D$ & types\\
\hline
aP & 7 & $(\frac12,0,0)$ & aP & 1\\
mP & 7 & $(\frac12,0,0)$, $(0,\frac12,0)$, $(\frac12,\frac12,0)$ & mP, mP, mC & 3\\
mC & 3 & $(0,0,\frac12)$, $(0,1,0)$ & mC, mP & 2\\
oP & 7 & $(\frac12,0,0)$, $(\frac12,\frac12,0)$, $(\frac12,\frac12,\frac12)$ & oP, oC, oF & 3\\
oC & 3 & $(0,0,\frac12)$, $(0,1,0)$, $(0,1,\frac12)$ & oC, oP, oI & 3\\
oF & 3 & $(0,0,1)$ & oC & 1\\
oI & 1 & $(0,0,1)$ & oP & 1\\
tP & 3 & $(0,0,\frac12)$, $(\frac12,\frac12,0)$, $(\frac12,\frac12,\frac12)$ & tP, tP, tI & 3\\
tI & 1 & $(0,0,1)$ & tP & 1\\
hR & 1 & $(\frac12,\frac12,\frac12)$ & hR & 1\\
hP & 1 & $(0,0,\frac12)$ & hP & 1\\
cP & 1 & $(\frac12,\frac12,\frac12)$ & cF & 1\\
cI & 1 & $(0,0,1)$ & cP & 1\\
cF & 0 & none & none & 0
\end{tabular}
\end{center}

The last column adds up to 22 black-white types. With the 14 uncoloured ones there are 36 magnetic Bravais types.

\subsection*{Problem 5. From lattices to groups}

Find all sign characters of a space group $F$. Count the type III groups, $n_{\mathrm t}(F)$, and the type IV groups, $n_{\mathrm k}(F)$, for $F=P1$, $P\bar1$, $C2/m$ and $R\bar3m$.

\textbf{Solution.} Choose one operation $(R|\boldsymbol\tau_R)$ for each $R\in P$, with $\boldsymbol\tau_1=0$, and call its sign $\eta(R)$. Then
\begin{equation}
\chi(R|\boldsymbol\tau_R+\mathbf t)=\eta(R)\,\chi_{\mathbf k}(\mathbf t).
\label{eq:full}
\end{equation}
By \eqref{eq:product}, this is a character if and only if $\mathbf k$ obeys \eqref{eq:inv} and
\begin{equation}
\eta(R)\eta(S)=\eta(RS)\,\chi_{\mathbf k}(\boldsymbol\tau_R+R\boldsymbol\tau_S-\boldsymbol\tau_{RS}).
\label{eq:eta}
\end{equation}
There are finitely many candidates $(\mathbf k,\eta)$. Two solutions give the same type when an orientation-preserving affine map of $F$ onto itself relates them.

In the four examples all $\boldsymbol\tau_R$ can be taken as zero, so $\eta$ is a sign character of $P$. A shift of the origin by $\mathbf s$ maps $F$ onto itself if $(1-R)\mathbf s\in T$ for all $R\in P$. The operation $R$ about the new origin is $(R|(1-R)\mathbf s)$, so the shift changes the signs according to
\begin{equation}
\eta(R)\to\eta(R)\,\chi_{\mathbf k}\big((1-R)\mathbf s\big).
\label{eq:shift}
\end{equation}

\emph{$P1$ and $P\bar1$.} For $P1$ the single class of $\mathbf k\ne0$ gives $(n_{\mathrm t},n_{\mathrm k})=(0,1)$. For $P\bar1$, the choice $\mathbf k=0$, $\eta(\bar1)=-1$ gives one type III group. When $\mathbf k\neq0$, a shift by half a black vector reverses $\eta(\bar1)$, so both signs give one type. Hence $(n_{\mathrm t},n_{\mathrm k})=(1,1)$.

\emph{$C2/m$.} At $\mathbf k=0$ the three nontrivial characters have the kernels $2$, $m$ and $\bar1$.

At $\mathbf k=(0,1,0)$ the centring vector $\frac12(\mathbf a+\mathbf b)$ is black. Adding it to a primed rotation gives an unprimed screw rotation, and adding it to a primed mirror gives an unprimed glide. The four characters $\eta$ give the four different groups $D=P2/m$, $P2_1/m$, $P2/a$ and $P2_1/a$.

At $\mathbf k=(0,0,\frac12)$ the shift $\mathbf s=\mathbf c/2$ reverses $\eta(2)$ and keeps $\eta(m)$. For $\eta(m)=+1$ we get $D=C2/m$ on the cell $\mathbf a,\mathbf b,2\mathbf c$. For $\eta(m)=-1$ an unprimed $(m|\mathbf t)$ needs a black $\mathbf t$, whereas the lattice vectors normal to the mirror, the multiples of $\mathbf b$, are white. Then $D$ has no mirror but contains the glide $(m|\mathbf c)$, and $D=C2/c$. Altogether $(n_{\mathrm t},n_{\mathrm k})=(3,6)$.

\emph{$R\bar3m$.} A threefold rotation has the sign $+1$ because its cube is the identity, so $\eta$ is fixed by $\eta(\bar1)$ and $\eta(m)$. At $\mathbf k=0$ the kernels are $\bar3$, $3m$ and $32$.

At $\mathbf k=(\frac12,\frac12,\frac12)$ the vector $\mathbf t_0=\mathbf a+\mathbf b+\mathbf c$ along the threefold axis is black. The shift $\mathbf s=\mathbf t_0/2$ reverses $\eta(\bar1)$ and keeps $\eta(m)$. The lattice vectors normal to a mirror, such as $\mathbf a-\mathbf b$, are white. As before, $\eta(m)=+1$ gives $D=R\bar3m$, and $\eta(m)=-1$ gives $D=R\bar3c$ with the glide $(m|\mathbf t_0)$. Hence $(n_{\mathrm t},n_{\mathrm k})=(3,2)$.

\subsection*{Problem 6. The total}

Take as given the outcome of this enumeration over all 230 space-group types, which is not repeated here:
\begin{equation}
\sum_F n_{\mathrm t}(F)=674,\qquad \sum_F n_{\mathrm k}(F)=517.
\end{equation}
How many types of Shubnikov group are there?

\textbf{Solution.} Conjugation preserves the type of $F$. It also preserves the presence of $1'$, of primed operations and of primed translations, so types I to IV do not overlap. By Problems 1 and 2 they exhaust the possibilities. Each $F$ therefore contributes $2+n_{\mathrm t}+n_{\mathrm k}$ types, which is 3, 4, 11 and 7 for the four examples. The total is
\begin{equation}
N=230+230+674+517=1651,
\end{equation}
and 1191 of these are black-white groups.

\subsection*{Problem 7. The BNS--OG relation}

For type III both notations write the symbol of $F$ with primes on the primed operations. For type IV they differ:
\begin{itemize}
\item OG names $F$ and uses its cell. A subscript on the lattice letter specifies the sublattice $T_D$, and primes mark $\eta=-1$.
\item BNS names $D$ and uses its cell. A subscript on the lattice letter locates an anti-translation $\mathbf t_0$.
\end{itemize}
Show that the two descriptions carry the same information, and convert between them.

\textbf{Solution.} Start from $(F,\mathbf k,\eta)$ and choose any black vector $\mathbf t_0$. By \eqref{eq:full}, $D$ is generated by $T_D$ and the operations
\begin{equation}
\begin{cases}
(R|\boldsymbol\tau_R), & \eta(R)=+1,\\
(R|\boldsymbol\tau_R+\mathbf t_0), & \eta(R)=-1.
\end{cases}
\label{eq:convert}
\end{equation}
The other coset of $D$ in $F$ contains $(1|\mathbf t_0)$, so \eqref{eq:bw} becomes
\begin{equation}
F=D\cup(1|\mathbf t_0)D,\qquad M=D\cup(1|\mathbf t_0)'D.
\label{eq:bns}
\end{equation}

Conversely, start from $D$ and a vector $\mathbf t_0\notin T_D$. The sets \eqref{eq:bns} close under multiplication when
\begin{equation}
2\mathbf t_0\in T_D,\qquad R\mathbf t_0-\mathbf t_0\in T_D\quad\text{for all }R\in P.
\label{eq:dual}
\end{equation}
This recovers $F$, and $\mathbf k$ is any vector of $T_D^*$ that is not in $T^*$. The two constructions are inverse to each other and commute with affine maps. Both notations therefore list the same 517 types, OG sorted by $F$ and BNS sorted by $D$.

Condition \eqref{eq:dual} is the condition on $\mathbf k$ with $T^*$ replaced by $T_D$. Passing to the reciprocal lattice exchanges cF and cI, which explains why in the table cF occurs as $T_D$ but not as a coloured $T$, and cI the other way round.

If the BNS axes are $\mathbf a_j^{\rm BNS}=\sum_i\mathbf a_i^{\rm OG}Q_{ij}$ and the origins coincide, the columns of coordinates $x$ and of reflection indices $h$ transform as
\begin{equation}
x_{\rm BNS}=Q^{-1}x_{\rm OG},\qquad h_{\rm BNS}=Q^{\mathsf T}h_{\rm OG}.
\label{eq:cell}
\end{equation}
For the doubled monoclinic and rhombohedral cells,
\begin{equation}
Q_{\rm m}=\begin{pmatrix}1&0&0\\0&1&0\\0&0&2\end{pmatrix},\qquad
Q_{\rm r}=\begin{pmatrix}0&1&1\\1&0&1\\1&1&0\end{pmatrix},
\end{equation}
each with determinant 2. The monoclinic anti-translation $\mathbf c$ gets the BNS coordinates $(0,0,\frac12)$, so the OG lattice $C_{2c}$ is the BNS lattice $C_c$. The rhombohedral one, $\mathbf a+\mathbf b+\mathbf c$, becomes the body centre $(\frac12,\frac12,\frac12)$, so $R_R$ is $R_I$. The doubled triclinic lattice is written $P_{2s}$ in OG and $P_S$ in BNS. Problem 5 then gives these pairs:

\begin{center}
\begin{tabular}{lclll}
$F$ & $\eta(m)$ & $D$ & OG & BNS\\
\hline
$P\bar1$ & no mirror & $P\bar1$ & $P_{2s}\bar1$ & $P_S\bar1$\\
$C2/m$ & $+1$ & $C2/m$ & $C_{2c}2/m$ & $C_c2/m$\\
$C2/m$ & $-1$ & $C2/c$ & $C_{2c}2/m'$ & $C_c2/c$\\
$R\bar3m$ & $+1$ & $R\bar3m$ & $R_R\bar3m$ & $R_I\bar3m$\\
$R\bar3m$ & $-1$ & $R\bar3c$ & $R_R\bar3m'$ & $R_I\bar3c$
\end{tabular}
\end{center}

The last line is the pair in the question. A primed mirror followed by the anti-translation along the threefold axis is an unprimed $c$ glide. The group contains both operations: OG displays the first and BNS the second.

\subsection*{Problem 8. The coloured lattice of MnO}

MnO has the rock-salt structure and orders as a type-II antiferromagnet below a N\'eel temperature of 118 K (compiled value, Fischer 2009). Keep the atoms at their cubic positions, with cube edge $a_0$ and the origin on Mn, so that the paramagnetic group is $Fm\bar3m1'$. Describe the ordered moments on the Mn lattice $T$ by
\begin{equation}
\boldsymbol\mu(\mathbf r)=\chi_{\mathbf k}(\mathbf r)\,\boldsymbol\mu_0,\qquad
\mathbf k=\frac1{a_0}\left(\tfrac12,\tfrac12,\tfrac12\right),
\label{eq:pattern}
\end{equation}
with the direction of $\boldsymbol\mu_0$ left free. Find the black-white Bravais type.

\textbf{Solution.} The lattice vectors are $\mathbf t=\frac12a_0(p,q,r)$ with integers of even sum, and
\begin{equation}
\chi_{\mathbf k}(\mathbf t)=(-1)^{(p+q+r)/2}.
\end{equation}
Successive (111) planes thus alternate in colour. All three $\mathbf f_i$ are black, which violates \eqref{eq:face}, so the colouring is not cubic.

In units of $1/a_0$, the lattice $T^*$ consists of the integer triples that are all even or all odd. The 48 operations of $m\bar3m$ take $\mathbf k$ to $(\pm\frac12,\pm\frac12,\pm\frac12)$, so $R\mathbf k-\mathbf k$ has entries 0 or $-1$. It lies in $T^*$ when all three entries agree, that is, when $R\mathbf k=\pm\mathbf k$. These 12 operations form the group $\bar3m$ about [111]. The seven colourings of the fcc lattice accordingly split into $48/12=4$ L points and the 3 X points that satisfy \eqref{eq:face}.

The coloured lattice belongs to the row hR, although the metric of $T$ is cubic. Applying $Q_{\rm r}$ to the $\mathbf f_i$ gives the primitive vectors of $T_D$,
\begin{equation}
\tfrac12a_0(2,1,1),\qquad\tfrac12a_0(1,2,1),\qquad\tfrac12a_0(1,1,2).
\end{equation}
Their mutual angle has $\cos\alpha=5/6$, so $\alpha=33.56^\circ$. The cell has the volume $a_0^3/2$ and holds two Mn atoms of opposite moment. The cube of edge $2a_0$ is a repeat cell with the volume of 16 such cells, but its cubic rotations do not all preserve the colours.

\subsection*{Problem 9. The Shubnikov group of MnO}

Find the group of the pattern \eqref{eq:pattern} for each direction of $\boldsymbol\mu_0$, in both notations, and the number of its domains.

\textbf{Solution.} A symmetry operation must preserve the atoms and the colouring, so it is $(R|\mathbf t)$ with $R\in\bar3m$ and $\mathbf t\in T$, primed or unprimed. Moments are axial vectors, so the spatial part turns the pattern into
\begin{equation}
(\det R)\,R\,\boldsymbol\mu\big(R^{-1}(\mathbf r-\mathbf t)\big)
=\chi_{\mathbf k}(\mathbf t)\,\chi_{\mathbf k}(\mathbf r)\,(\det R)\,R\boldsymbol\mu_0 .
\end{equation}
This equals $\pm\boldsymbol\mu(\mathbf r)$ if and only if
\begin{equation}
(\det R)\,R\boldsymbol\mu_0=\eta(R)\,\boldsymbol\mu_0,\qquad\eta(R)=\pm1.
\label{eq:axial}
\end{equation}
The operations that satisfy \eqref{eq:axial} form $P$, and the sign of $(R|\mathbf t)$ is $\eta(R)\chi_{\mathbf k}(\mathbf t)$, as in \eqref{eq:full}. The inversion at Mn has $\eta=+1$, so each mirror has the sign of the twofold rotation normal to it.

The threefold rotation satisfies \eqref{eq:axial} when $\boldsymbol\mu_0\parallel[111]$. A twofold rotation does so with $\eta=+1$ when $\boldsymbol\mu_0$ is parallel to its axis, and with $\eta=-1$ when it is perpendicular. Two different twofold rotations generate the threefold one, so away from [111] at most one survives; let it be the one along $[1\bar10]$.

For that case choose the monoclinic axes
\begin{equation}
\mathbf a=\tfrac12a_0(-1,-1,2),\quad
\mathbf b=\tfrac12a_0(1,-1,0),\quad
\mathbf c=\tfrac12a_0(1,1,0).
\label{eq:mono}
\end{equation}
They have $\cos\beta=-1/\sqrt3$, so $\beta=125.26^\circ$, and span the volume $a_0^3/2$, which holds two points of $T$. The vector $\frac12(\mathbf a+\mathbf b)=\frac12a_0(0,-1,1)$ lies in $T$, so the cell is $C$-centred and $F=C2/m$. Since $\mathbf k\cdot\mathbf a=\mathbf k\cdot\mathbf b=0$ and $\mathbf k\cdot\mathbf c=\frac12$, the propagation vector is $(0,0,\frac12)$ and the lattice is $C_{2c}$, or $C_c$ in BNS.

The domains are the distinct patterns generated by $Fm\bar3m1'$, and they correspond to the cosets of $M$ in that group. Now $M$ has index 2 in $F\times\{1,1'\}$, and $F$ has index $48/|P|$ in $Fm\bar3m$. There are therefore $2\cdot48/|P|$ domains, counting a pattern and its reverse separately. With the pairs of Problem 7 the result is:

\begin{center}
\begin{tabular}{llcllc}
direction of $\boldsymbol\mu_0$ & $P$ & $\eta(m)$ & OG & BNS & domains\\
\hline
along $[111]$ & $\bar3m$ & $-1$ & $R_R\bar3m'$ & $R_I\bar3c$ & 8\\
along $[1\bar10]$ & $2/m$ & $+1$ & $C_{2c}2/m$ & $C_c2/m$ & 24\\
in $(1\bar10)$, off $[111]$ & $2/m$ & $-1$ & $C_{2c}2/m'$ & $C_c2/c$ & 24\\
no such direction & $\bar1$ & no mirror & $P_{2s}\bar1$ & $P_S\bar1$ & 48
\end{tabular}
\end{center}

Directions related by $\bar3m$ belong to the same line, and $[11\bar2]$ belongs to the third. In that line the origin on Mn gives the signs $2'/m'$. The shift by $\mathbf c/2$ turns them into $2/m'$ by \eqref{eq:shift}, so both sets of signs describe the same group. Moments along [111] thus leave a rhombohedral group, and moments in the (111) plane leave a monoclinic or triclinic one.

\subsection*{Problem 10. One selection rule in two settings}

Find the wave vectors at which the MnO pattern has Fourier components, and index them in the monoclinic BNS and OG cells.

\textbf{Solution.} The BNS cell $\mathbf a,\mathbf b,2\mathbf c$ built from \eqref{eq:mono} holds four Mn atoms. The moment is $\boldsymbol\mu_0$ at $(0,0,0)$ and $(\frac12,\frac12,0)$, and $-\boldsymbol\mu_0$ at $(0,0,\frac12)$ and $(\frac12,\frac12,\frac12)$. For integer indices $H,K,L$ the amplitude is
\begin{equation}
\mathbf S=\sum_j\boldsymbol\mu_j\,e^{2\pi i(Hx_j+Ky_j+Lz_j)}
=\boldsymbol\mu_0\left[1+(-1)^{H+K}\right]\left[1-(-1)^L\right].
\end{equation}
It equals $4\boldsymbol\mu_0$ when $H+K$ is even and $L$ is odd, and it vanishes otherwise. In particular the net moment, the amplitude at $H=K=L=0$, is zero. The atomic density has the period $\mathbf c$, so its components have even $L$ and do not coincide with the magnetic ones.

By \eqref{eq:cell} the OG indices are $(H,K,L/2)$. The magnetic components therefore have an odd third index in BNS and a half-integer one in OG. The component $(0,0,1)$ in BNS is $(0,0,\frac12)$ in OG, and on the cubic axes it is the L point $(\frac12,\frac12,\frac12)$.